\section{Chen's derivative rule and inverted contrast with an Fe apex}

The tunnelling matrix element between a tip orbital and a sample state $\psi$ is a derivative of $\psi$, taken at the centre of the apex atom. The shape of the orbital fixes which derivative. This page derives the rule from Bardeen's surface integral and then uses it to show how $d_{xz}$ and $d_{yz}$ states turn the atomic contrast upside down.

\subsection{Premises and conventions}

The $z$ axis points from the sample to the tip. The apex atom is centred at $\mathbf r_0=(x_0,y_0,z_0)$. We write $\boldsymbol\rho=\mathbf r-\mathbf r_0$, $\rho=|\boldsymbol\rho|$ and $\mathbf n=\boldsymbol\rho/\rho$, and $\theta$ is the angle between $\mathbf n$ and the $+z$ direction. The derivation uses four premises.

\begin{enumerate}
\item The potential in the gap is flat. Tip and sample states have the same energy, which lies $\phi$ below the vacuum level. In the gap both therefore obey
\begin{equation}
\nabla^2 f=\kappa^2 f,\qquad \kappa=\frac{\sqrt{2m\phi}}{\hbar}.
\label{eq:vac}
\end{equation}
\item The sample state $\psi$ belongs to the sample alone, without the tip. It obeys \eqref{eq:vac} everywhere above a plane $\Sigma$ that lies in the gap, including the space that the tip will occupy. There $\psi$ and its gradient are bounded.
\item On $\Sigma$ the tip state $\chi$ is a real, decaying solution of \eqref{eq:vac} with the angular form of one atomic orbital centred at $\mathbf r_0$.
\item The matrix element is Bardeen's,
\begin{equation}
M=\frac{\hbar^2}{2m}\int_\Sigma\left(\chi\nabla\psi-\psi\nabla\chi\right)\cdot d\mathbf S ,
\label{eq:bardeen}
\end{equation}
with $d\mathbf S$ pointing from the tip to the sample, along $-z$. Reversing this choice changes the sign of $M$ and leaves $|M|^2$ as it is.
\end{enumerate}

\subsection{Step 1: the surface integral for the Green function}

Take the function
\begin{equation}
G(\mathbf r-\mathbf r_0)=\frac{e^{-\kappa\rho}}{4\pi\rho},
\label{eq:green}
\end{equation}
which satisfies \eqref{eq:vac} for $\rho>0$. We want its integral with $\psi$ over $\Sigma$. Consider the region above $\Sigma$, cut off at a large distance $L$ from $\mathbf r_0$, and remove from it a small ball of radius $\epsilon$ around $\mathbf r_0$. In what remains, both functions obey \eqref{eq:vac}, so
\begin{equation}
\nabla\cdot(G\nabla\psi-\psi\nabla G)=G\kappa^2\psi-\psi\kappa^2G=0 .
\end{equation}
By the divergence theorem the total outward flux of $G\nabla\psi-\psi\nabla G$ is zero. It has three parts.

\emph{The far surface.} Here $G$ and $\nabla G$ fall off as $e^{-\kappa L}/L$, the area grows as $L^2$, and $\psi$ and $\nabla\psi$ are bounded. This part vanishes as $L\to\infty$.

\emph{The small ball.} The normal that leaves the region points into the ball, along $-\mathbf n$. With a bar for the average over the sphere, the flux is
\begin{equation}
-4\pi\epsilon^2\left[G(\epsilon)\,\overline{\partial_\rho\psi}-\overline{\psi}\,G'(\epsilon)\right],
\qquad
G'(\epsilon)=-\frac{(1+\kappa\epsilon)e^{-\kappa\epsilon}}{4\pi\epsilon^2}.
\end{equation}
As $\epsilon\to0$ the first term vanishes, because $\epsilon^2G(\epsilon)\to0$. In the second, $4\pi\epsilon^2G'(\epsilon)\to-1$ and $\overline\psi\to\psi(\mathbf r_0)$. The flux tends to $-\psi(\mathbf r_0)$.

\emph{The plane $\Sigma$.} The outward normal is $-z$, which is the direction of $d\mathbf S$ in \eqref{eq:bardeen}. Since the three parts add up to zero,
\begin{equation}
\int_\Sigma\left(G\nabla\psi-\psi\nabla G\right)\cdot d\mathbf S=\psi(\mathbf r_0).
\label{eq:key}
\end{equation}

The true tip state inside the apex atom does not enter. Equation \eqref{eq:bardeen} needs $\chi$ on $\Sigma$ alone, and we are free to continue its vacuum form upwards to $\mathbf r_0$.

\subsection{Step 2: differentiate with respect to the tip position}

Equation \eqref{eq:key} holds for every $\mathbf r_0$ above $\Sigma$. We may therefore differentiate both sides with respect to $x_0$, $y_0$ or $z_0$ while $\Sigma$ stays fixed. On $\Sigma$ the distance $\rho$ is bounded away from zero, so $G$ is smooth there, and all its derivatives decay exponentially along the plane. This permits differentiation under the integral. For any polynomial $\mathcal D$ in the derivatives,
\begin{equation}
\int_\Sigma\left[(\mathcal D_0G)\nabla\psi-\psi\nabla(\mathcal D_0G)\right]\cdot d\mathbf S=\mathcal D\psi(\mathbf r_0),
\label{eq:dkey}
\end{equation}
where $\mathcal D_0$ acts on $\mathbf r_0$. If the tip state has the form
\begin{equation}
\chi=\frac{4\pi C}{\kappa}\,\mathcal D_0G ,
\label{eq:form}
\end{equation}
then \eqref{eq:bardeen} and \eqref{eq:dkey} give at once
\begin{equation}
M=\frac{2\pi C\hbar^2}{\kappa m}\,\mathcal D\psi(\mathbf r_0).
\label{eq:rule}
\end{equation}
What remains is to find $\mathcal D$ for each orbital.

\subsection{Step 3: write the orbitals as derivatives of $G$}

Let $u=\kappa\rho$ and define
\begin{align}
k_0&=\frac{e^{-u}}{u},\qquad
k_1=e^{-u}\left(\frac1u+\frac1{u^2}\right),\\
k_2&=e^{-u}\left(\frac1u+\frac3{u^2}+\frac3{u^3}\right).
\end{align}
Then $G=\kappa k_0/(4\pi)$. Direct differentiation gives
\begin{equation}
k_0'=-k_1,\qquad k_0''-\frac{k_0'}{u}=k_2,\qquad k_2=k_0+\frac{3k_1}{u}.
\label{eq:rec}
\end{equation}

\emph{First derivatives.} Because $G$ depends on $\mathbf r-\mathbf r_0$, a derivative with respect to $\mathbf r_0$ is minus the derivative with respect to $\mathbf r$. Hence
\begin{equation}
\frac{\partial G}{\partial z_0}=-\frac{\kappa}{4\pi}\,k_0'\,\kappa\cos\theta=\frac{\kappa^2}{4\pi}\,k_1\cos\theta .
\end{equation}
This has the angular form of $p_z$. The $x_0$ and $y_0$ derivatives give $p_x$ and $p_y$ in the same way.

\emph{Second derivatives.} The two minus signs cancel. For a function $f(\rho)$,
\begin{equation}
\partial_i\partial_jf=n_in_j\left(f''-\frac{f'}{\rho}\right)+\delta_{ij}\frac{f'}{\rho},
\end{equation}
and with \eqref{eq:rec} this becomes
\begin{equation}
\frac{\partial^2G}{\partial r_{0i}\,\partial r_{0j}}=\frac{\kappa^3}{4\pi}\left(k_2n_in_j-\frac{k_1}{u}\delta_{ij}\right).
\label{eq:second}
\end{equation}
For $i\ne j$ the last term is absent, which leaves the pure forms $d_{xz}$, $d_{yz}$ and $d_{xy}$. It also cancels in the difference of the $xx$ and $yy$ derivatives, which gives $d_{x^2-y^2}$. For $i=j=z$ it survives and must be removed. The last relation in \eqref{eq:rec} gives $k_1/u+k_0/3=k_2/3$, so that
\begin{equation}
\frac{\partial^2G}{\partial z_0^2}-\frac{\kappa^2}{3}G=\frac{\kappa^3}{4\pi}\,k_2\left(\cos^2\theta-\frac13\right),
\end{equation}
the angular form of $d_{z^2}$. The subtraction of $\kappa^2/3$ takes out the $s$ wave that the bare second derivative contains.

\emph{Why these are the tails of the orbitals.} A solution of \eqref{eq:vac} with angular momentum $l$ has a radial part $h(\rho)/\rho$, where
\begin{equation}
h''=\left[\kappa^2+\frac{l(l+1)}{\rho^2}\right]h .
\end{equation}
This equation has no first-derivative term, so the Wronskian $h_1h_2'-h_2h_1'$ of two solutions is constant. If both solutions decay, then $h''\to0$ by the equation, hence $h'\to0$, and the constant is zero. The two are then proportional. For each $l$ there is thus one decaying radial function up to a factor. Derivatives of $G$ solve \eqref{eq:vac} away from $\mathbf r_0$ and decay, so they supply it.

\subsection{The derivative rule}

Comparing these results with \eqref{eq:form} gives the operators to insert in \eqref{eq:rule}:

\begin{center}
\begin{tabular}{lll}
orbital & tip state $\chi$ on $\Sigma$ & $\mathcal D\psi$ at $\mathbf r_0$\\
\hline
$s$ & $C\,k_0$ & $\psi$\\
$p_z$ & $C\,k_1\,n_z$ & $\kappa^{-1}\,\partial_z\psi$\\
$p_x$ & $C\,k_1\,n_x$ & $\kappa^{-1}\,\partial_x\psi$\\
$p_y$ & $C\,k_1\,n_y$ & $\kappa^{-1}\,\partial_y\psi$\\
$d_{xz}$ & $C\,k_2\,n_xn_z$ & $\kappa^{-2}\,\partial_x\partial_z\psi$\\
$d_{yz}$ & $C\,k_2\,n_yn_z$ & $\kappa^{-2}\,\partial_y\partial_z\psi$\\
$d_{xy}$ & $C\,k_2\,n_xn_y$ & $\kappa^{-2}\,\partial_x\partial_y\psi$\\
$d_{x^2-y^2}$ & $C\,k_2\,(n_x^2-n_y^2)$ & $\kappa^{-2}\,(\partial_x^2-\partial_y^2)\psi$\\
$d_{z^2}$ & $C\,k_2\,(n_z^2-\frac13)$ & $\kappa^{-2}\,(\partial_z^2\psi-\frac13\kappa^2\psi)$
\end{tabular}
\end{center}

In particular,
\begin{equation}
M_s=\frac{2\pi C\hbar^2}{\kappa m}\,\psi(\mathbf r_0),
\qquad
M_{xz}=\frac{2\pi C\hbar^2}{\kappa^3m}\,\frac{\partial^2\psi}{\partial x\,\partial z}(\mathbf r_0).
\end{equation}
The constant $C$ is defined by the middle column and may differ from orbital to orbital.

\subsection{What $d_{xz}$ and $d_{yz}$ do to the contrast}

Suppose $\psi$ is even under reflection in a vertical plane $x=0$ through a surface atom. Then $\partial_x\psi=0$ on that plane at every height, and so is $\partial_z\partial_x\psi$. A $d_{xz}$ orbital directly above the atom therefore couples to no such state. An $s$ orbital at the same place measures $\psi$ itself.

To follow the current between the atoms we need a sample. Take a model surface of a wiring metal with a square lattice of period $a$, atoms at $x,y=0,a,2a,\dots$, and three states at the common energy:
\begin{align}
\psi_\Gamma&=A\,e^{-\kappa z},\\
\psi_X&=B\cos(qx)\,e^{-\gamma z},\qquad \psi_Y=B\cos(qy)\,e^{-\gamma z},
\end{align}
with $q=\pi/a$ at the edge of the surface Brillouin zone. Equation \eqref{eq:vac} requires $-q^2+\gamma^2=\kappa^2$, hence
\begin{equation}
\gamma=\sqrt{\kappa^2+q^2}.
\end{equation}

The model apex has three separate states: an $s$ state with constant $C_s$, and a $d_{xz}$ and a $d_{yz}$ state with a common constant $C_d$. We assume that every pair of tip and sample states enters the low-bias current with the same density-of-states factor. The current is then proportional to the sum of $|M|^2$ over the nine pairs.

The $s$ state sees all three sample states through $|\psi|^2$. For the $d$ states the rule needs
\begin{equation}
\partial_x\partial_z\psi_X=q\gamma B\sin(qx)\,e^{-\gamma z},\qquad
\partial_y\partial_z\psi_Y=q\gamma B\sin(qy)\,e^{-\gamma z},
\end{equation}
and the other four pairs give zero, because the sample state does not depend on the coordinate that is differentiated. Define
\begin{equation}
g=\frac{q\gamma}{\kappa^2},\quad
\eta=\frac{C_d^2}{C_s^2},\quad
b=\frac{A^2e^{-2\kappa z_0}}{B^2e^{-2\gamma z_0}},\quad
S=\sin^2(qx_0)+\sin^2(qy_0).
\end{equation}
Dividing the sum by the common factor $(2\pi C_s\hbar^2/\kappa m)^2B^2e^{-2\gamma z_0}$ leaves
\begin{equation}
J=b+2-S+\eta g^2S .
\label{eq:J}
\end{equation}
Above an atom $S=0$, and above a fourfold hollow, at $x_0=y_0=a/2$, $S=2$. These are the extremes of $S$. The current is linear in $S$ with slope $\eta g^2-1$, so the hollows carry more current than the atoms when
\begin{equation}
\eta>\eta_c=\frac1{g^2}=\frac{\kappa^4}{q^2\gamma^2}.
\label{eq:crit}
\end{equation}
Neither $b$ nor the tip height enters this condition.

The same condition governs a constant-current image. At any fixed lateral position the current is a sum of terms with positive weights that fall as $e^{-2\kappa z}$ or $e^{-2\gamma z}$, so it decreases with height. Where the current at fixed height would be larger, the feedback must move the tip away from the surface. Above $\eta_c$ the hollows therefore appear as protrusions.

\subsection{Numerical illustration: an Fe apex}

For the barrier we take the work function of polycrystalline bcc Fe, $\phi=4.36$ eV (compiled value, Tran 2019), and assume that it holds across the whole gap. The surface period is assumed to be $a=0.3$ nm. The decay constants and the coupling factor follow as
\begin{align}
\kappa&=10.7\ \mathrm{nm^{-1}}, & q&=10.5\ \mathrm{nm^{-1}},\\
\gamma&=15.0\ \mathrm{nm^{-1}}, & g&=1.37.
\end{align}
Equation \eqref{eq:crit} then puts the inversion at $\eta_c=0.533$.

For the model apex we assume $\eta=4$, and for the sample $b=4$ at the chosen tip height. The value of $\eta$ refers to the unnormalised angular factor $n_xn_z$. Its square integrates to $4\pi/15$ over the sphere, against $4\pi$ for the $s$ wave, so in terms of normalised angular functions the ratio of squared amplitudes is $\eta/15=0.267$.

Equation \eqref{eq:J} gives the ratio of the current above a hollow to that above an atom, at equal height:
\begin{align}
\left.\frac{J_{\rm hollow}}{J_{\rm atom}}\right|_{s\ \rm only}&=\frac{b}{b+2}=0.667,\\
\left.\frac{J_{\rm hollow}}{J_{\rm atom}}\right|_{s,\,d_{xz},\,d_{yz}}&=\frac{b+2\eta g^2}{b+2}=3.17.
\end{align}
With the $s$ state alone the atoms are bright. Adding the $d_{xz}$ and $d_{yz}$ states leaves the current above the atoms unchanged and raises it above the hollows, so in this model the bright spots of the image mark the hollows.